# From Caesium-Chloride Monosilicide to Fluorite Disilicide by Ordered Metal Removal: a numerical check

```python
"""Result under test: removing half the metal atoms of a CsCl-type MSi so that
no two kept metals are nearest metal neighbours gives fluorite MSi2, edge 2*a0.
The occupation wave is at Q = (pi/a0)(1,1,1), the simple-cubic zone corner.
a0: CsCl cube edge; occ: metal occupation (1 kept, 0 removed);
S: order parameter, sublattice occupations (1+S)/2 and (1-S)/2;
F: structure factor of the cube of edge a = 2*a0; f: atomic form factor.
Lengths in the geometric tests are in units of a0."""
import itertools
from collections import deque
import numpy as np
from scipy import constants
from pyscf import gto, scf

L = 4
STEPS = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]

# Build the pattern from the local rule alone: neighbours must differ.
occ = -np.ones((L, L, L), dtype=int)
occ[0, 0, 0] = 1
queue = deque([(0, 0, 0)])
while queue:
    site = queue.popleft()
    for step in STEPS:
        near = tuple((np.array(site) + step) % L)
        if occ[near] < 0:
            occ[near] = 1 - occ[site]
            queue.append(near)
        assert occ[near] == 1 - occ[site]
assert occ.sum() == L**3 // 2

# Exhaustive uniqueness test on a 4 x 2 x 2 periodic block.
shape = (4, 2, 2)
sites = list(itertools.product(*(range(n) for n in shape)))
number = {s: n for n, s in enumerate(sites)}
near_mask = []
for s in sites:
    mask = 0
    for step in STEPS:
        t = tuple((s[c] + step[c]) % shape[c] for c in range(3))
        mask |= 1 << number[t]
    near_mask.append(mask)
pattern_total = pattern_allowed = 0
for kept in itertools.combinations(range(16), 8):
    pattern_total += 1
    mask = sum(1 << n for n in kept)
    pattern_allowed += all(not (near_mask[n] & mask) for n in kept)
assert pattern_allowed == 2
assert np.array_equal(np.roll(occ, 1, axis=0), 1 - occ)

# Compare with fluorite generated independently; coordinates are doubled.
metal_set = {tuple(2 * np.array(s)) for s in np.argwhere(occ == 1)}
silicon_set = {tuple(2 * np.array(s) + 1) for s in np.ndindex(L, L, L)}
fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
fluorite_metal, fluorite_silicon = set(), set()
for n in itertools.product(range(-4, 5), repeat=3):
    point = 2 * (np.array(n) @ fcc)
    fluorite_metal.add(tuple(point % (2 * L)))
    fluorite_silicon.add(tuple((point + 1) % (2 * L)))
    fluorite_silicon.add(tuple((point - 1) % (2 * L)))
assert metal_set == fluorite_metal
assert silicon_set == fluorite_silicon

# Locate the ordering wave by Fourier transform.
wave = np.fft.fftn(occ) / L**3
peaks = np.argwhere(abs(wave) > 1e-12)
assert len(peaks) == 2
q_found = peaks[np.any(peaks != 0, axis=1)][0] / L
assert np.allclose(q_found, 0.5)
wave_weight = abs(wave[tuple(peaks[1])])
assert np.isclose(wave_weight, 0.5)
reciprocal_fcc = np.linalg.inv(fcc).T
classes = {tuple(np.round((np.array(n) @ reciprocal_fcc) % 1, 8) % 1)
           for n in itertools.product(range(-2, 3), repeat=3)}
assert classes == {(0.0, 0.0, 0.0), (0.5, 0.5, 0.5)}

# Compare half-filled waves at the zone-boundary points X, M and R.
grid = np.indices((L, L, L))
patterns = {
    "X": ((grid[2] % 2 == 0).astype(int), (0, 0, 1)),
    "M": (((grid[0] + grid[1]) % 2 == 0).astype(int), (1, 1, 0)),
    "R": (occ, (1, 1, 1))}


def silicon_is_tetrahedral(pattern):
    for base in np.ndindex(L, L, L):
        corners = [np.array(c) for c in np.ndindex(2, 2, 2)
                   if pattern[tuple((np.array(base) + c) % L)]]
        if len(corners) != 4:
            return False
        if any(np.sum((u - v)**2) != 2
               for u, v in itertools.combinations(corners, 2)):
            return False
    return True


def net_force(pattern, target, stretch):
    """Vector sum of arbitrary central pair forces on one atom."""
    cells = np.array(list(itertools.product(range(-6, 7), repeat=3)))
    present = pattern[tuple((cells % L).T)] == 1
    total = np.zeros(3)
    for atoms, strength, decay in ((cells[present], 1.0, 1.0),
                                   (cells + 0.5, -0.7, 1.4)):
        delta = (atoms - target) * stretch
        r = np.linalg.norm(delta, axis=1)
        use = (r > 1e-9) & (r < 4.05)
        weight = strength * np.exp(-decay * r[use]) / r[use]
        total += weight @ delta[use]
    return np.linalg.norm(total)


neighbours = {}
for name, (pattern, q) in patterns.items():
    count = sum(np.roll(pattern, step, axis=(0, 1, 2)) for step in STEPS)
    values = count[pattern == 1]
    assert np.all(values == values[0])
    neighbours[name] = int(values[0])
    assert np.isclose(values[0], 3 + np.cos(np.pi * np.array(q)).sum())
    assert silicon_is_tetrahedral(pattern) == (name == "R")
si_site, metal_site = np.full(3, 0.5), np.zeros(3)
mismatch, poisson = 0.01, 1 / 3
strain_z = -2 * poisson / (1 - poisson) * mismatch
stretch = np.array([1 + mismatch, 1 + mismatch, 1 + strain_z])
for scale in (np.ones(3), stretch):
    assert net_force(occ, si_site, scale) < 1e-12
    assert net_force(occ, metal_site, scale) < 1e-12
assert net_force(patterns["X"][0], si_site, np.ones(3)) > 1e-3


# Structure factors by explicit sum over the eight-cube cell.
def cell_sum(hkl, f_metal, f_si, metal_occ):
    total = 0j
    for s in np.ndindex(2, 2, 2):
        r = np.array(s)
        total += metal_occ[s] * f_metal * np.exp(1j * np.pi * np.dot(hkl, r))
        total += f_si * np.exp(1j * np.pi * np.dot(hkl, r + 0.5))
    return total


def ordered_occ(S):
    return 0.5 + S * (occ[:2, :2, :2] - 0.5)


def derived_F(hkl, f_metal, f_si, S):
    odd = [h % 2 for h in hkl]
    if sum(odd) == 3:
        return 4 * S * f_metal
    if sum(odd) == 0:
        return 4 * (f_metal + 2 * (-1)**(abs(sum(hkl)) // 2) * f_si)
    return 0.0


for hkl in itertools.product(range(-3, 4), repeat=3):
    for S in (0.0, 0.6, 1.0):
        direct = cell_sum(hkl, 2.3, 0.9, ordered_occ(S))
        assert abs(direct - derived_F(hkl, 2.3, 0.9, S)) < 1e-10

# Partly ordered crystal: sharp intensity and diffuse background.
rng = np.random.default_rng(7)
side, S_test, samples = 8, 0.6, 4000
parity = (-1.0)**np.indices((side,) * 3).sum(axis=0).ravel()
x, y, _ = np.indices((side,) * 3)
other_wave = np.exp(2j * np.pi * (x + 2 * y).ravel() / side)
random_occ = rng.random((samples, side**3)) < (1 + S_test * parity) / 2
at_Q = np.mean(np.abs(random_occ @ parity)**2)
away = np.mean(np.abs(random_occ @ other_wave)**2)
N = side**3
diffuse = N * (1 - S_test**2) / 4
# Tolerances exceed three standard errors of the finite random sample.
assert abs(at_Q / ((N * S_test / 2)**2 + diffuse) - 1) < 0.01
assert abs(away / diffuse - 1) < 0.06

# Atomic form factors, spherically averaged restricted Hartree-Fock.
# Cobalt is 3d9 without 4s electrons here; the real free atom is 3d7 4s2.
# That configuration lowers f_Co by about 0.6 e at 111 and 200, and the
# nearly cancelling fluorite 200 |F|^2 from 83 to about 45 e^2.
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9
log_r = np.linspace(np.log(1e-6), np.log(35.0), 5000)
radius = np.exp(log_r)


def transform(density, q_bohr):
    kernel = np.sinc(q_bohr * radius / np.pi)
    return np.trapezoid(4 * np.pi * radius**3 * density * kernel, log_r) \
        if hasattr(np, "trapezoid") else \
        np.trapz(4 * np.pi * radius**3 * density * kernel, log_r)


hydrogen = np.exp(-2 * radius) / np.pi
assert abs(transform(hydrogen, 1.3) - 1 / (1 + 1.3**2 / 4)**2) < 1e-6


def atom_density(symbol, spin):
    mol = gto.M(atom=symbol + " 0 0 0", basis="def2-tzvp",
                spin=spin, verbose=0)
    dm = np.asarray(scf.hf.init_guess_by_atom(mol))
    densities = []
    for axis in ((0, 0, 1), (1, 2, 3)):
        unit = np.array(axis) / np.linalg.norm(axis)
        ao = mol.eval_gto("GTOval_sph", radius[:, None] * unit)
        densities.append(np.einsum("gi,ij,gj->g", ao, dm, ao))
    for density in densities:
        assert abs(transform(density, 0.0) - mol.nelectron) < 2e-3
    assert abs(transform(densities[0], 1.0)
               - transform(densities[1], 1.0)) < 2e-3
    return densities[0]


rho_co, rho_si = atom_density("Co", 1), atom_density("Si", 0)

# Worked example: rough cobalt silicide values.
a0 = 0.27
a = 2 * a0
wavelength = 0.071
Q_length = 2 * np.pi * np.linalg.norm(q_found) / a0
print(f"CsCl cube edge a0 (rough input): {a0:.2f} nm")
print(f"fluorite cube edge a: {a:.2f} nm")
print(f"half-filled patterns tried, 4x2x2 block: {pattern_total}")
print(f"patterns with no metal neighbour pair: {pattern_allowed}")
for name in "XMR":
    print(f"metal neighbours at a0, {name} order: {neighbours[name]}")
print(f"Fourier weight of occupation at Q: {wave_weight:.2f}")
print(f"metal-silicon distance: {np.sqrt(3) * a0 / 2:.4f} nm")
print(f"nearest metal-metal distance after removal: {np.sqrt(2)*a0:.4f} nm")
print(f"each component of Q: {np.pi / a0:.3f} nm^-1")
print(f"length of Q: {Q_length:.3f} nm^-1")
print(f"111 plane spacing: {2 * np.pi / Q_length:.4f} nm")
print(f"X-ray wavelength (rough input): {wavelength:.3f} nm")

reflections = [(1, 1, 1), (2, 0, 0), (2, 2, 0)]
full_occ = np.ones((2, 2, 2))
u_rms, f_real, f_imag = 0.008, 0.3, 1.0
print(f"rms thermal displacement per axis (rough): {u_rms:.3f} nm")
print(f"Co resonant terms f', f'' (rough): {f_real:.1f}, {f_imag:.1f} e")
form = {}
for hkl in reflections:
    tag = "".join(map(str, hkl))
    q = 2 * np.pi * np.linalg.norm(hkl) / a
    fc = transform(rho_co, q * bohr_nm)
    fs = transform(rho_si, q * bohr_nm)
    form[tag] = (fc, fs)
    before = abs(cell_sum(hkl, fc, fs, full_occ))**2
    random_half = abs(cell_sum(hkl, fc, fs, ordered_occ(0)))**2
    ordered = abs(cell_sum(hkl, fc, fs, ordered_occ(1)))**2
    resonant = abs(cell_sum(hkl, fc + f_real + 1j * f_imag, fs,
                            ordered_occ(1)))**2
    angle = 2 * np.degrees(np.arcsin(wavelength * q / (4 * np.pi)))
    print(f"{tag}: q = {q:.2f} nm^-1, 2theta = {angle:.2f} deg")
    print(f"{tag}: f_Co = {fc:.2f} e, f_Si = {fs:.2f} e")
    print(f"{tag}: |F|^2 MSi, random, fluorite = "
          f"{before:.0f}, {random_half:.0f}, {ordered:.0f} e^2")
    print(f"{tag}: thermal intensity factor = {np.exp(-(q*u_rms)**2):.3f}")
    print(f"{tag}: resonant/nonresonant intensity = {resonant/ordered:.3f}")

fc, fs = form["200"]
base = abs(cell_sum((2, 0, 0), fc, fs, ordered_occ(1)))**2
for change in (-0.5, 0.5):
    altered = abs(cell_sum((2, 0, 0), fc + change, fs, ordered_occ(1)))**2
    print(f"200 intensity ratio, f_Co {change:+.1f} e: {altered/base:.3f}")
fc, fs = form["111"]
part = abs(cell_sum((1, 1, 1), fc, fs, ordered_occ(0.8)))**2
whole = abs(cell_sum((1, 1, 1), fc, fs, ordered_occ(1)))**2
print(f"111 sharp intensity ratio for S = 0.8: {part / whole:.3f}")

# Strained ordering vector and tetrahedron.
strained_reciprocal = 2 * np.pi * np.linalg.inv(fcc * a0 * stretch).T
Q_strained = strained_reciprocal.sum(axis=0)
positions = np.array(list(np.ndindex(L, L, L))) * a0 * stretch
phases = np.exp(1j * positions @ Q_strained)
assert np.allclose(phases, 2 * occ.ravel() - 1)
kept_corners = [np.array(c) for c in np.ndindex(2, 2, 2) if occ[c]]
bonds = [(c - 0.5) * stretch for c in kept_corners]
angles = [np.degrees(np.arccos(np.dot(u, v) / np.linalg.norm(u)
          / np.linalg.norm(v))) for u, v in itertools.combinations(bonds, 2)]
Q_change = np.linalg.norm(Q_strained) / Q_length - 1
print(f"in-plane strain (rough input): {100 * mismatch:.1f} %")
print(f"out-of-plane strain, Poisson ratio 1/3: {100 * strain_z:.1f} %")
print(f"change of length of Q under strain: {100 * Q_change:.2f} %")
print(f"strained Co-Si-Co angles: {min(angles):.2f}, {max(angles):.2f} deg")

# Finite thickness: first zero beside the superlattice peak.
layers = 37
thickness = layers * a0
offset = 2 * np.pi / thickness
n = np.arange(layers)
amplitude = np.sum((-1.0)**n * np.exp(1j * (np.pi / a0 + offset) * n * a0))
assert abs(amplitude) < 1e-10
print(f"film thickness: {thickness:.2f} nm")
print(f"peak-to-first-zero distance: {offset:.3f} nm^-1")
print(f"that distance / length of Q: {100 * offset / Q_length:.2f} %")
Q_contracted = np.pi * np.sqrt(3) / (0.98 * a0)
print(f"length of Q if a0 contracts by 2 %: {Q_contracted:.3f} nm^-1")
print("verified")
```

Running it gives:

```
CsCl cube edge a0 (rough input): 0.27 nm
fluorite cube edge a: 0.54 nm
half-filled patterns tried, 4x2x2 block: 12870
patterns with no metal neighbour pair: 2
metal neighbours at a0, X order: 4
metal neighbours at a0, M order: 2
metal neighbours at a0, R order: 0
Fourier weight of occupation at Q: 0.50
metal-silicon distance: 0.2338 nm
nearest metal-metal distance after removal: 0.3818 nm
each component of Q: 11.636 nm^-1
length of Q: 20.153 nm^-1
111 plane spacing: 0.3118 nm
X-ray wavelength (rough input): 0.071 nm
rms thermal displacement per axis (rough): 0.008 nm
Co resonant terms f', f'' (rough): 0.3, 1.0 e
111: q = 20.15 nm^-1, 2theta = 13.08 deg
111: f_Co = 23.04 e, f_Si = 10.43 e
111: |F|^2 MSi, random, fluorite = 0, 0, 8496 e^2
111: thermal intensity factor = 0.974
111: resonant/nonresonant intensity = 1.028
200: q = 23.27 nm^-1, 2theta = 15.11 deg
200: f_Co = 22.10 e, f_Si = 9.91 e
200: |F|^2 MSi, random, fluorite = 9507, 83, 83 e^2
200: thermal intensity factor = 0.966
200: resonant/nonresonant intensity = 1.473
220: q = 32.91 nm^-1, 2theta = 21.43 deg
220: f_Co = 19.19 e, f_Si = 8.69 e
220: |F|^2 MSi, random, fluorite = 49765, 21409, 21409 e^2
220: thermal intensity factor = 0.933
220: resonant/nonresonant intensity = 1.017
200 intensity ratio, f_Co -0.5 e: 0.609
200 intensity ratio, f_Co +0.5 e: 1.487
111 sharp intensity ratio for S = 0.8: 0.640
in-plane strain (rough input): 1.0 %
out-of-plane strain, Poisson ratio 1/3: -1.0 %
change of length of Q under strain: -0.32 %
strained Co-Si-Co angles: 108.94, 110.55 deg
film thickness: 9.99 nm
peak-to-first-zero distance: 0.629 nm^-1
that distance / length of Q: 3.12 %
length of Q if a0 contracts by 2 %: 20.565 nm^-1
verified
```
